The intersubband oscillator-strength sum rule with a position-dependent mass

**1. Which mass sets the total strength?**

A computed intersubband transition in a GaN well can have an oscillator strength of 4.6, although the strengths of an electron with the free mass sum to 1. Without a sum rule for the effective-mass problem, one cannot tell whether 4.6 is an error, nor how much absorption remains for the other transitions. Inserting a single effective mass leaves the question open when well and barrier have different masses: the mass of the well, that of the barrier, the average mass and the average inverse mass give different totals. The derivation below selects the last of these, taken in the initial state.

**2. Hamiltonian and definitions**

Let z be the growth direction. At the zone centre, where the in-plane wavevector is zero, the envelope ψ_i of a conduction-band state obeys

Hψ_i = −(ħ²/2)(ψ_i'/m)' + Vψ_i = E_iψ_i. (1)

A prime means d/dz. The mass m(z) is positive and independent of energy, and V(z) is real and local. Both V and 1/m are bounded and may jump at interfaces, where

ψ_i and ψ_i'/m are continuous. (2)

The structure is enclosed by hard walls at which ψ_i = 0. The states are real, orthonormal and complete. Write z_fi = ∫ψ_f zψ_i dz, and let m0 be the free-electron mass. The free-electron-normalized strength, for light polarized along z, is

f_fi = (2m0/ħ²)(E_f − E_i) z_fi². (3)

It is positive for absorption and negative for emission. The claim is

Σ_f f_fi = ∫ψ_i² (m0/m) dz ≡ ⟨m0/m⟩_i. (4)

The sum runs over all eigenstates of the same H, including those above the barriers. Moving the origin of z changes only z_ii, which has zero weight in (3).

**3. Derivation for abrupt interfaces**

The familiar route through commutators lets H act on zψ_i. At a mass step this is delicate, because

(zψ_i)'/m = ψ_i/m + zψ_i'/m. (5)

The last term is continuous, but the first jumps with 1/m. Thus zψ_i violates (2), and H would produce a delta function at the interface. An energy integral containing only first derivatives avoids this:

q(a,b) = ∫[(ħ²/2m)a'b' + Vab] dz. (6)

It is defined for continuous functions that vanish at the walls and have square-integrable slopes. The function zψ_i qualifies.

First, multiply (1) by such a function a and integrate by parts in each layer. The boundary terms are values of −(ħ²/2)aψ_i'/m. They vanish at the walls, and at each interface the contributions of the two layers cancel, since a and ψ_i'/m are both continuous. Hence

q(a,ψ_i) = E_i ∫aψ_i dz. (7)

Next, the sum over final states is needed. Add a constant to V so that all energies are positive; energy differences do not change. Then q is an inner product on the allowed functions. By (7), q(ψ_f,ψ_g) = E_f δ_fg, so the functions ψ_f/√E_f are orthonormal in this inner product. They are also complete in it: if q(a,ψ_f) = 0 for every f, then (7) gives ∫aψ_f dz = 0 for every f, and a = 0. Parseval's relation for φ = zψ_i, followed by (7), gives

q(φ,φ) = Σ_f q(φ,ψ_f)²/E_f = Σ_f E_f z_fi². (8)

Ordinary completeness gives Σ_f z_fi² = ∫z²ψ_i² dz. Therefore

Σ_f (E_f − E_i)z_fi² = q(zψ_i,zψ_i) − E_i∫z²ψ_i² dz. (9)

The last integral follows from (7) with a = z²ψ_i:

E_i∫z²ψ_i² dz = q(z²ψ_i,ψ_i). (10)

On inserting (10) into (9), the potential terms cancel, since both equal ∫Vz²ψ_i² dz. The slopes give

[(zψ_i)']² = ψ_i² + 2zψ_iψ_i' + z²(ψ_i')², (11)

(z²ψ_i)'ψ_i' = 2zψ_iψ_i' + z²(ψ_i')². (12)

Their difference is ψ_i², so that

Σ_f (E_f − E_i)z_fi² = (ħ²/2)∫ψ_i²/m dz. (13)

Multiplication by 2m0/ħ² gives (4).

The walls matter through the requirement that zψ_i be an allowed function. They may be moved to infinity if ψ_i is a bound state that decays there; the sum then includes an integral over the continuum. On a ring with periodic boundary conditions, zψ_i generally jumps where the ends meet, and the argument does not apply.

**4. Smooth mass and operator ordering**

If m is smooth, the commutator route is safe. For any smooth function g,

[H,z]g = −(ħ²/2)[(g/m)' + g'/m]. (14)

Commuting once more with z removes the remaining derivative. Each of the two terms contributes −g/m inside the bracket, so

[z,[H,z]]g = −(ħ²/2)(−2g/m) = ħ²g/m. (15)

The expectation value of the left side in ψ_i is 2⟨zHz⟩ − 2E_i⟨z²⟩ = 2Σ_f(E_f − E_i)z_fi², which reproduces (13).

This form also shows what happens if mass and momentum are ordered differently. A real second-order operator −A d²/dz² + B d/dz + C has an adjoint whose first-derivative coefficient is −2A' − B. Hermiticity requires B = −2A' − B, hence B = −A'. The operator is therefore −(d/dz)A(d/dz) + C. Every real Hermitian ordering with A = ħ²/2m differs from (1) by a function of z alone, which commutes with z. For smooth m the form of (4) is unchanged, although the energies, the states and the value of the average may change.

**5. Velocity form**

Strengths are often computed from derivatives of the envelopes. Apply (7) twice, to state f with a = zψ_i and to state i with a = zψ_f, and subtract. The potential terms and the terms in zψ_i'ψ_f' cancel:

(E_f − E_i)z_fi = −(ħ²/2)∫(1/m)(ψ_fψ_i' − ψ_f'ψ_i) dz. (16)

Since the velocity is v = (i/ħ)[H,z], its matrix element is v_fi = (i/ħ)(E_f − E_i)z_fi, and (3) becomes, for E_f ≠ E_i,

f_fi = 2m0|v_fi|²/(E_f − E_i). (17)

The local 1/m belongs inside the integral. Replacing m0v by the bare momentum p = −iħ d/dz multiplies each strength by (m/m0)² when m is uniform, because then v = p/m.

A smooth example shows the size of this error when m varies. Take ħ = m0 = 1, walls at x = 0 and 10, and

m = 0.5 − 0.3 exp[−(x−5)²/1.5], (18)

V = 8{1 − exp[−(x−5)²/2]} + 0.3(x−5). (19)

From the ground state, the explicit sum of (3) is 4.003855, equal to the separately integrated average of m0/m to all printed digits. With bare momentum the sum is 0.2630.

**6. Two materials**

Let the well have mass m_w, the barriers mass m_b, and let P_b be the probability of finding the electron in the barriers. Equation (4) becomes

Σ_f f_fi = (1 − P_b)m0/m_w + P_b m0/m_b. (20)

A state confined to the well gives m0/m_w. A barely bound state, lying mostly in the barriers, approaches m0/m_b. If both masses equal m0, the sum is 1.

For a flat well of width L and depth U, P_b can be found by hand. Measure z from the centre. The ground state is cos(kz) inside and decays as exp(−κ|z|) outside, with

k² = 2m_wE/ħ², κ² = 2m_b(U − E)/ħ². (21)

Continuity of ψ and ψ'/m at z = L/2 gives

(k/m_w) tan(kL/2) = κ/m_b. (22)

Integrating ψ² over half the structure gives

I_in = L/4 + sin(kL)/(4k), I_out = cos²(kL/2)/(2κ), (23)

and P_b = I_out/(I_in + I_out).

Take L = 2 nm, U = 1.8 eV, m_w = 0.20 m0 and m_b = 0.30 m0. The inverse-mass ratios are 5 and 3.3333. Equation (22) gives E = 0.2402 eV, and (23) gives P_b = 0.0382. The predicted sum is

5 − 0.0382 × (5 − 3.3333) = 4.936. (24)

Diagonalizing H on a grid, with 5 nm barriers and hard walls, and adding the strengths one by one gives 4.936 as well. The free mass over the average mass would be 4.906. The two averages differ because the inverse of an average is not the average of an inverse.

**7. A polar GaN/AlN well**

Keep the masses, the width and the offset, and add the built-in polarization field. The well field is 5 MV/cm, or 0.5 eV/nm for the electron's potential energy. Each 5 nm barrier has the opposite field of 5 × 2/5 = 2 MV/cm, so that one well and one barrier together have no net drop. With z in nm from the left interface and V in eV,

V = 1.8 − 0.2z for −5 < z < 0,
V = 0.5z for 0 < z < 2,
V = 2.8 − 0.2(z − 2) for 2 < z < 7. (25)

Hard walls stand at −5 and 7 nm. The three lowest energies are 0.659, 1.461 and 2.172 eV. The first transition has energy 0.802 eV, a wavelength of 1.55 µm, and |z_21| = 0.4665 nm. With ħ²/2m0 = 0.0381 eV nm², (3) gives

f_21 = 0.8021 × 0.4665²/0.0381 = 4.58. (26)

The barrier probability of state 1 is 0.0603, so (20) gives

5 − 0.0603 × 1.6667 = 4.90. (27)

The first transition therefore takes 93.5 % of the sum, and about 0.32 is left for all the others. The value 4.58 is consistent with the rule.

The second state has P_b = 0.1731 and a sum of 4.71. This sum includes the emission term −4.58, so its upward strengths add to 4.71 + 4.58 = 9.29. A partial sum may thus exceed ⟨m0/m⟩_i when the initial state is not the lowest. In this well the upward strength is spread over several final states, and the largest single one is 3.34. In a parabolic well of uniform mass a single strength does exceed the total: from level n = 0, 1, 2, … to level n + 1 it is (n + 1)m0/m.

The third state has P_b = 0.9011 and a sum of 3.50, close to the barrier value 3.33. It lies above the lowest barrier edge, 1.8 eV. For all three states the explicit sum and the average agree within 0.03 % of the average.

The sum from state 1 builds up slowly at the end. Final states below 3 eV give 4.770, those below 10 eV give 4.879, and those below 100 eV give 4.896, against 4.8995 in total once the grid is converged (the grid used for the output below gives 4.8992). States at tens of eV belong to the mathematical completeness of (1); they do not describe electrons in GaN.

**8. Away from the zone centre**

For in-plane wavevector K, and the same mass in all directions, H gains the term ħ²K²/2m(z). It is a local potential, so (4) holds again, with the envelope belonging to that K. The term is larger in the well, where the mass is smaller, and so it lowers the barrier relative to the well.

For a spin-degenerate gas of sheet density n in one subband, counting states in a circle gives n = K_F²/2π. At n = 5 × 10¹² cm⁻², K_F = 0.5605 nm⁻¹, and the barrier falls by

0.0381 × 0.5605² × 1.6667 = 0.020 eV. (28)

The sum changes from 4.8995 to 4.8980. For this well the zone-centre value serves the whole occupied range closely.

**9. Where an energy-independent mass fails**

The mass in (1) stands for the coupling of the conduction band to other bands. Keep one valence band explicitly, with envelope components c and v, edges V_c and V_v, gap G = V_c − V_v, and coupling P(z):

Ec = V_c c + (Pv)', Ev = V_v v − Pc'. (29)

The second equation gives v = −Pc'/(E − V_v). Inserted into the first, it yields

Ec = V_c c − [P²c'/(E − V_v)]'. (30)

Choosing P² = ħ²G/2m reproduces the mass m at the band edge. At other energies the mass is

m(E) = m[1 + (E − V_c)/G]. (31)

The sum rule changes in kind. The Hamiltonian in (29) contains only first derivatives, so its commutator with z is a matrix function without derivatives:

[H,z](c,v) = (Pv, −Pc). (32)

This commutes with z, and the strengths summed over both bands vanish. Here zc and zPv are continuous whenever c and Pv are, so interfaces cause no difficulty. Transitions down to valence states count negatively and balance the positive conduction part.

If G grows at fixed m, (31) tends to m, and v falls as 1/√G. The conduction part should then return to (4). With both gaps multiplied by 300 it is 4.889 when converged (4.888 on the grid used for the output below), within 0.3 % of the average.

With rough gaps of 3.4 eV for GaN and 6.1 eV for AlN, the potential (25) gives a conduction-only sum of 3.71, which is 24 % below (4). The first transition moves to 0.69 eV and its strength to 3.54. This model omits remote bands and the free-electron kinetic term, so the 24 % is an estimate.

It also resolves the conflict with the free-electron total. For an electron in the full crystal potential, taken as local, the kinetic term is p²/2m0 and the complete sum is 1. A conduction part above 1 must be offset by negative strengths to states lower in energy.

**10. Comparison with real wells**

The parameters are rough typical values for GaN/AlN wells used for near-infrared intersubband absorption. The wavelength of 1.55 µm is not a prediction, since the two-band estimate alone shifts it to about 1.8 µm. Of the effects sized here, the coupling to the valence band, which also makes the mass depend on energy, moves the sum most. A well mass 5 % heavier lowers it to 4.68. The polarization field is also uncertain, and real GaN/AlN wells can have a larger one: a well field of 7 MV/cm, with the barrier field in proportion, gives a sum of 4.87 and a constant-mass wavelength of 1.41 µm. The electron gas produces a field of about en/2ε = 0.48 MV/cm, for a relative permittivity of 9.5; lowering the well field by this amount, and the barrier field in proportion, changes the sum to 4.91. This only indicates the size of the effect, since the real field of the gas varies across the well and depends on where the donors sit.

Tunnelling between wells is weak: with the constant barrier mass, the factor exp(−2∫κ dz) through one barrier is 3 × 10⁻¹⁶ for state 1 and 10⁻¹¹ for state 2. Below the barrier edge the mass (31) is lighter, which raises both factors, but they stay below 10⁻¹⁰. At 300 K the gas is degenerate, with a Fermi energy of 60 meV against kT = 26 meV, and the second subband is practically empty: it holds about 10⁻¹³ of the electrons for the constant-mass spacing of 0.80 eV, and about 10⁻¹¹ for the two-band spacing of 0.69 eV. The well field exceeds the rough breakdown field of bulk GaN, about 3 MV/cm. The drop across the well is only 1.0 eV, however, so the field within one well cannot give an electron the 3.4 eV needed to create a pair. Graded interfaces and many-body shifts of the absorption line are not sized here. The remaining figures are in the numerical output below.

Computed values

```
hbar^2/(2 m0) = 0.038100 eV nm^2
Smooth test: sum 4.003855, average m0/m 4.003855
Smooth test: sum with bare momentum 0.2630
Well width 2.0 nm, each barrier 5.0 nm
Masses: well 0.20 m0, barrier 0.30 m0
m0/m: well 5.0000, barrier 3.3333
Conduction offset 1.80 eV
Well field 5.00 MV/cm
Barrier field, opposite sign 2.00 MV/cm
Flat well: E1 matching 0.24016 eV, grid 0.24018 eV
Flat well: barrier probability 0.03821
Flat well: rule 4.9363, explicit sum 4.9361
Flat well: m0 over average mass 4.9063
Polar well state 1: E = 0.6593 eV
  barrier probability 0.0603
  explicit sum 4.8992, average m0/m 4.8995
Polar well state 2: E = 1.4613 eV
  barrier probability 0.1731
  explicit sum 4.7106, average m0/m 4.7115
Polar well state 3: E = 2.1721 eV
  barrier probability 0.9011
  explicit sum 3.4978, average m0/m 3.4982
E2-E1 = 0.8021 eV
Wavelength = 1.546 um
Dipole length |z21| = 0.4665 nm
Strength 1->2: 4.5813, share of sum 93.51 %
Strength 1->3: 0.0291
Strength 2->1: -4.5813
Sum from state 1, final E below 3 eV: 4.7701
Sum from state 1, final E below 10 eV: 4.8791
Sum from state 1, final E below 100 eV: 4.8958
Two-band gaps: GaN 3.4 eV, AlN 6.1 eV
Two-band: E2-E1 = 0.6925 eV, strength 1->2 3.5407
Two-band: conduction-only sum 3.7109
Two-band: change from rule -24.3 %
Two-band: sum over both bands -0.00055
Two-band, gaps x300: conduction-only sum 4.8882
Sheet density 5.0e+12 cm^-2, k_F = 0.5605 nm^-1
At k_F: sum 4.8978, average 4.8980
Relative permittivity 9.5, gas field 0.476 MV/cm
Sum with well field lowered by gas field 4.9052
Sum with well mass 5 % heavier 4.6782
Barrier tunnel factor, state 1: 2.8e-16
Barrier tunnel factor, state 2: 1.0e-11
Temperature 300 K, kT = 25.85 meV
Fermi energy above E1 at 0 K: 59.85 meV
Chemical potential above E1 at 300 K: 57.16 meV
Subband 2 population over total at 300 K: 1.3e-13
Potential drop across well 1.00 eV, GaN gap 3.4 eV
```
